# Why dead space lowers excess noise in thin avalanche diodes

## The result

A thin avalanche diode can be quieter than a thick one at the same gain because each ionization disturbs the final charge less. Let $m$ be the number of electron–hole pairs finally produced by one injected electron, with the injected electron counted as the first pair. Its mean is the gain $M$, and the excess noise factor is $F=\langle m^2\rangle/M^2$. In the model defined below,

$$F=1+\frac{M-1}{M^2}\,\langle\Delta^2\rangle ,\qquad (1)$$

where $\Delta$ is the jump in the expected final number of pairs at an ionization, and the average runs over all ionizations. Dead space reduces $\Delta$ in two ways: the new pair starts without energy, and the carrier that ionized must gather its energy again. In a thin diode these losses take up a larger part of the available path.

Thinness alone is not sufficient. A thin region needs a higher field, which in the examples below brings the electron and hole ionization rates closer together. For electron injection this raises the noise. Dead space wins when the two rates were already similar. For a GaAs-like model at $M=10$, thinning from 1000 to 100 nm lowers $F$ from 7.2 to 4.6. In a second example, with strongly unequal rates, the same thinning raises it.

The factor matters because injected electrons arrive independently. If their number is Poisson distributed with mean $N$, the variance of the collected number of pairs is $N\langle m^2\rangle=NM^2F$. A noiseless multiplier would give $NM^2$.

## The model

The multiplication region extends from $x=0$ to $w$ and has a uniform field of magnitude $E$. Electrons move towards $+x$ and holes towards $-x$. One electron enters at $x=0$ with no stored energy.

A carrier is called cold when it has just been created or has just ionized. It cannot ionize until it has travelled the dead space

$$d_e=\frac{E_{\rm th,e}}{qE},\qquad d_h=\frac{E_{\rm th,h}}{qE},$$

where $E_{\rm th}$ is the threshold energy and $q$ the elementary charge. Beyond that distance it is hot and ionizes at a constant rate per length, $\alpha$ for electrons and $\beta$ for holes. Their ratio is $k=\beta/\alpha$. Carriers do not interact, and the diode is below breakdown, so that the mean and variance are finite.

## What a carrier is worth

Let $z^*(x)$ be the mean number of carriers, electrons and holes together, that finally descend from a hot electron at $x$, itself included. Let $y^*(x)$ be the same for a hot hole, and $z(x)$, $y(x)$ for cold carriers. A cold carrier crosses its dead space without ionizing, so

$$z(x)=z^*(\min(x+d_e,w)),\qquad y(x)=y^*(\max(x-d_h,0)).$$

A carrier at its exit can do nothing more: $z^*(w)=y^*(0)=1$.

In a step $dx$ a hot electron ionizes with probability $\alpha\,dx$, leaving two cold electrons and one cold hole. Otherwise it reaches $x+dx$ still hot:

$$z^*(x)=(1-\alpha\,dx)\,z^*(x+dx)+\alpha\,dx\,(2z+y).$$

Expanding to first order in $dx$ gives the first equation below. A hole moves to $x-dx$, which reverses the sign of the derivative:

$$\frac{dz^*}{dx}=-\alpha(2z+y-z^*),\qquad \frac{dy^*}{dx}=\beta(2y+z-y^*).\qquad (2)$$

Each ionization adds two carriers to the injected one, so the total is $1+2(m-1)=2m-1$. Hence $M=[z(0)+1]/2$.

## Why the noise is a sum of squared jumps

Let $X$ be the expected final number of pairs, given everything that has happened so far. It starts at $M$ and ends at $m$. A live electron of value $z^*$ contributes $(z^*-1)/2$ future pairs. An ionization adds one pair and replaces this contribution by $(2z+y-3)/2$. The jump is therefore

$$\Delta_e=1+\frac{2z+y-3}{2}-\frac{z^*-1}{2}=\frac{2z+y-z^*}{2}.$$

Separating the new pair from the parent gives

$$\Delta_e=P-R_e,\qquad P=\frac{z+y}{2},\qquad R_e=\frac{z^*-z}{2}.\qquad (3)$$

$P$ is the value of the new cold pair, and $R_e$ is the cost of resetting the parent. For a hole, $\Delta_h=P-R_h$ with $R_h=(y^*-y)/2$.

By (2), $dz^*/dx=-2\alpha\Delta_e$. A hot electron that does not ionize therefore changes $X$ smoothly by $-\alpha\Delta_e\,dx$. Including the possible jump, the change in one step has mean

$$\alpha\,dx\,\Delta_e-\alpha\Delta_e\,dx=0$$

and variance $\alpha\,dx\,\Delta_e^2$, up to terms of order $dx^2$. Holes behave in the same way, and cold carriers change nothing while they cross their dead space.

Since every change has zero mean whatever happened before, changes in successive steps are uncorrelated. Different carriers act independently within a step. The variance of $m$ is thus the sum of all the step variances. But $\alpha\,dx$ is also the expected number of ionizations in that step, so this sum is the expected sum of $\Delta^2$ over ionizations. On average there are $M-1$ of them:

$$\langle m^2\rangle-M^2=(M-1)\langle\Delta^2\rangle .$$

Division by $M^2$ gives (1).

The reset cost also has a direct meaning. Integrating $dz^*/dx=-2\alpha\Delta_e$ over the next dead space, for $x+d_e\le w$, gives

$$R_e(x)=\alpha\int_x^{x+d_e}\Delta_e(x')\,dx'.\qquad (4)$$

It is the mean number of final pairs lost because the parent continues cold instead of hot.

## Without dead space: McIntyre's formula

If $d_e=d_h=0$, there is no reset cost and every jump equals $P(x)$. Equations (2) become $dz/dx=-\alpha(z+y)$ and $dy/dx=\beta(z+y)$. Half their sum gives

$$\frac{dP}{dx}=-\gamma P,\quad \gamma=\alpha-\beta,\qquad P(x)=Me^{-\gamma x},$$

since $P(0)=[z(0)+1]/2=M$.

Let $i_e(x)$ and $i_h(x)$ be the mean numbers of electrons and holes crossing a plane at $x$. A pair created to the left sends its electron through the plane, and one created to the right sends its hole. With the injected electron, $i_e+i_h=M$. The density of ionizations is therefore

$$\frac{di_e}{dx}=\alpha i_e+\beta(M-i_e)=\gamma i_e+\beta M .$$

With $i_e(0)=1$ and $\gamma\ne0$, the solution satisfies $di_e/dx=(\gamma+\beta M)e^{\gamma x}$. Summing the squared jumps gives

$$F-1=\int_0^w e^{-2\gamma x}\frac{di_e}{dx}dx=\frac{\gamma+\beta M}{\gamma}\left(1-e^{-\gamma w}\right).$$

At the exit $i_e(w)=M$, so $(\gamma+\beta M)e^{\gamma w}=\gamma M+\beta M=\alpha M$, and

$$e^{-\gamma w}=\frac{1-k+kM}{M},\qquad 1-e^{-\gamma w}=\frac{(1-k)(M-1)}{M}.$$

Since $\gamma=\alpha(1-k)$, substitution yields

$$F=1+\frac{(M-1)(1-k+kM)}{M}=kM+(1-k)\left(2-\frac1M\right).$$

At fixed $M>1$ this rises with $k$, because its derivative is $M-2+1/M=(M-1)^2/M$. For $k=1$ every jump equals $M$, and (1) gives $F=M$ directly.

## A short dead space

The two savings can be found explicitly for equal carriers, $\alpha=\beta$ and $d_e=d_h=d$, to first order in $\alpha d$. Without dead space all jumps equal $M$. Equation (4) then gives a reset cost $R\simeq\alpha dM$ away from the edges.

The pair value also falls. At $x=0$ it is $M$, because the hole leaves at once. For $0<x<d$ the hole still cannot ionize, while the electron has less path left, so

$$P(x)=\frac{z^*(x+d)+1}{2},\qquad \frac{dP}{dx}=-\alpha\Delta_e(x+d)\simeq-\alpha M .$$

At $x=d$ the pair value has thus fallen to $M(1-\alpha d)$. Further inside, where neither carrier is within $d$ of its exit,

$$\frac{dP}{dx}=\alpha[\Delta_h(x-d)-\Delta_e(x+d)].$$

For $2d<x<w-2d$ both reset costs equal $\alpha dM$ to first order and cancel in this difference. What remains is $\alpha[P(x-d)-P(x+d)]$, which is of second order because $dP/dx$ itself vanishes at zeroth order. For $d<x<2d$, and in the mirror strip near $w$, one of the two jumps lies in an edge strip and the difference is of order $\alpha dM$. But these strips are only $d$ wide, so $P$ changes across them by order $(\alpha d)^2M$. To first order the pair value therefore stays at $M(1-\alpha d)$, and

$$\Delta\simeq M(1-\alpha d)-\alpha dM=M(1-2\alpha d).$$

The edge strips hold a fraction of the ionizations of order $d/w$, and their jumps deviate by order $\alpha d$, so they enter at second order. Hence

$$F\simeq1+(M-1)(1-4\alpha d),\qquad \alpha w\simeq1-\frac1M .$$

The last relation is the gain condition without dead space, sufficient at this order. For $M=10$ and $d/w=0.1$, $\alpha d=0.09$ and $F\simeq6.8$. The full equations give 7.18; the difference comes from higher orders.

The full equations at $k=1$ and fixed $M=10$ give:

| $d/w$ | $\langle P\rangle/M$ | $\langle R\rangle/M$ | rms $\Delta/M$ | $F$ |
|---|---|---|---|---|
| 0 | 1.00 | 0.00 | 1.00 | 10.0 |
| 0.1 | 0.92 | 0.09 | 0.83 | 7.2 |
| 0.2 | 0.86 | 0.19 | 0.68 | 5.2 |
| 0.3 | 0.82 | 0.29 | 0.56 | 3.9 |

The ionization rate was readjusted in each row to restore the gain. At $d/w=0.3$ the reset cost is the larger of the two savings.

## Why thinning enlarges the dead-space fraction

With the voltage $V=Ew$ across the region,

$$\frac{d_e}{w}=\frac{E_{\rm th,e}}{qEw}=\frac{E_{\rm th,e}}{qV}.$$

The dead space itself shrinks as the field rises, but its fraction grows if $V$ falls. Take

$$\alpha=A e^{-B_e/E},\qquad \beta=A e^{-B_h/E}.$$

Then $E=B_e/\ln(Aw/\alpha w)$. If the product $\alpha w$ is held fixed, differentiation gives

$$\frac{d\ln E}{d\ln w}=-\frac{1}{\ln(Aw/\alpha w)}=-\frac{E}{B_e},\qquad \frac{d\ln V}{d\ln w}=1-\frac{E}{B_e}.$$

For $E<B_e$, thinning therefore lowers the voltage. At fixed gain $\alpha w$ also rises, to make up for the dead path. In the example below it goes from about 1.2 at 1000 nm to 2.2 at 100 nm, and the voltage still falls.

The field has an opposing effect: $k=e^{-(B_h-B_e)/E}$ approaches 1 as $E$ rises when $B_h>B_e$.

## A GaAs-like diode

Take round parameters in the rough regime of GaAs p-i-n diodes: $A=4.0\times10^6$ /cm, $B_e=2.2$ MV/cm, $B_h=2.3$ MV/cm, and thresholds of 2.0 eV for electrons and 1.6 eV for holes. Each width is biased to $M=10$:

| $w$ (nm) | $V$ (V) | $k$ | $d_e/w$ | $F$ | $F$, McIntyre |
|---|---|---|---|---|---|
| 1000 | 37.7 | 0.77 | 0.05 | 7.2 | 8.1 |
| 500 | 21.8 | 0.80 | 0.09 | 6.7 | 8.3 |
| 200 | 11.3 | 0.84 | 0.18 | 5.6 | 8.7 |
| 100 | 7.6 | 0.88 | 0.26 | 4.6 | 9.0 |

The last column uses the same $k$ without dead space. It rises on thinning while the full result falls.

For 100 nm the field is 0.756 MV/cm, or 0.0756 V/nm. The voltage is $0.0756\times100=7.56$ V and the electron dead-space fraction is $2.0/7.56=0.26$. The rms jump is $0.633M$, so

$$F=1+9\times0.633^2=4.6 .$$

At 1000 nm the rms jump is $0.828M$, which gives $F=1+9\times0.828^2=7.2$. Direct random simulation of avalanches in the 100 nm diode gives $M=9.99$ and $F=4.61$.

The mean pair value hardly changes between these widths, from $0.87M$ to $0.84M$, while the mean reset cost grows from $0.04M$ to $0.23M$. The near constancy of the pair value hides two opposing changes. Without dead space, the rise of $k$ would lift it from $0.89M$ to $0.94M$; the larger dead-space fraction more than cancels this rise. The net reduction in the mean jump therefore comes mostly from the reset of the parent.

Gain remains expensive. The 100 nm diode has $F=2.7$, 4.6 and 8.5 at $M=5$, 10 and 20. From (1), the corresponding rms jumps are 0.65, 0.63 and 0.63 of $M$. The relative jump is nearly constant, so $F$ grows almost linearly, by about 0.4 per unit of gain.

Fitting McIntyre's formula to $F$ at $M=10$ would give $k=0.33$, although the actual ratio of hot rates is 0.88. The same fit gives about 0.28 at $M=5$ and 0.36 at $M=20$. In a thin diode such a fitted $k$ summarizes the noise at one gain; it does not measure the ratio of ionization rates.

## When thinning makes matters worse

Let the holes ionize weakly, with $B_h=3.2$ MV/cm and all else unchanged. At $M=10$, thinning from 1000 to 100 nm raises $k$ from 0.10 to 0.32. Without dead space $F$ would rise from 2.7 to 4.5. Dead space limits the rise, but $F$ still goes from 2.4 to 3.2. The thick diode is quieter because its holes start few secondary avalanches, and the higher field of the thin diode removes part of that advantage. With these parameters thinning still lowers $F$ when the thick diode has $k=0.37$ and already raises it at $k=0.23$. Dead space makes the thin diode quieter again only if holes are almost inactive at the higher field. With $k=0.07$ at 100 nm, thinning still raises $F$ from 1.6 to 1.9. With $k=0.01$ it lowers $F$ from 1.6 to 1.3, but at a field of 1.2 MV/cm.

## How far real diodes depart from the model

Lower noise in thin diodes is well established for GaAs, and the model reproduces that trend. Its numerical values follow from rounded rates and effective thresholds, so they should not be read as measurements. The model fields lie roughly 10 to 20 % above those implied by common ionization fits for GaAs, and its $k$ is larger. The rise of $k$ from 0.77 to 0.88 is a property of the chosen rate laws. One assumption that is strained at 100 nm is the abrupt field edge. With contacts doped to $2\times10^{18}$ /cm³ and a relative permittivity of 12.9, the field enters each contact by 27 nm, with a drop of about 1.0 V. An electron may therefore arrive with up to half its threshold energy. In the limiting case of an electron injected fully hot, with the gain restored to 10, $F$ falls from 4.6 to 3.1. The gain then contains a first path free of dead space, while the jump at a given position and field is unchanged, so the jumps are smaller relative to $M$. This case is a bound that these contacts cannot reach, and it does not include ionization inside them. Injection with half the threshold energy gives $F=3.75$. Including the linear field tails in both contacts, with ionization allowed there and a cold electron entering at the depletion edge, gives $F=4.3$.

Other changes to the 100 nm diode are smaller than the fully hot limit, though not all are smaller than the effect of the field tails:

- **Threshold energy.** Lowering both thresholds by 20 % gives $F=5.1$, and raising them by 20 % gives 4.2. The gain and the hot-rate laws are held fixed.
- **Variable dead space.** Drawing each dead space uniformly within ±40 % of its mean gives $F$ of 4.9 to 5.0 at $M\approx10.6$; the simulation is uncertain by about 1 %. A sharp dead space gives 4.8 at that gain.
- **Ionization fields.** Raising $B_e$ and $B_h$ by 5 %, as a rough stand-in for a warmer lattice, moves the field to 0.784 MV/cm and $F$ to 4.7 at $M=10$.

Tunnelling limits further thinning. A two-band barrier estimate, with a gap of 1.42 eV and masses of 0.067 and 0.08 electron masses, gives a band-to-band current before gain of about $10^{-6}$ A/cm² at 200 nm and $3\times10^{-3}$ A/cm² at 100 nm. For a diode 50 µm across, with an area of $2.0\times10^{-5}$ cm², the latter is about 60 nA. A low $F$ is of little use if this current exceeds the photocurrent. The estimate depends exponentially on field, gap and mass, so it indicates only a scale. At 100 nm a field of 0.68 MV/cm, 10 % lower, reduces it about twentyfold.

## What to do in design and measurement

If the two ionization rates are similar at the operating field, reducing $w$ is a sound way to lower $F$, until dark current becomes the larger problem. The useful design quantity is $E_{\rm th}/(qV)$. For similar rates with a given field dependence, a larger threshold helps, and a material with a wider gap also tunnels less at the same field and masses. Changing material changes the rates too, so the gain condition must be solved again.

If one carrier ionizes much more readily, inject that carrier and compare thicknesses before thinning: the higher field may cost more through $k$ than dead space returns. In either case compare diodes at equal gain and with the same injected carrier, and use no more gain than the receiver needs.

For widths near 100 nm, model the field in the contacts and the energy with which the primary carrier enters. In the 100 nm example at $M=10$, the field tails in the contacts lower $F$ by about 0.3, comparable to a 20 % change in threshold. Fully hot injection, an upper bound, would lower it by 1.5. The numerical output below gives the individual fields, dead spaces and jump averages.

## Computed values

```
A = 4.0e+06 /cm, B_e = 2.2 MV/cm, B_h = 2.3 MV/cm
thresholds: electron 2.0 eV, hole 1.6 eV; gain M = 10
Equal carriers (k = 1), M = 10; values divided by M:
 d/w=0.0 alpha*w=0.900 pair=1.000 reset=-0.000 rms jump=1.000 F=10.00
 d/w=0.1 alpha*w=1.219 pair=0.918 reset=0.091 rms jump=0.829 F=7.18
 d/w=0.2 alpha*w=1.745 pair=0.856 reset=0.186 rms jump=0.680 F=5.16
 d/w=0.3 alpha*w=2.684 pair=0.818 reset=0.294 rms jump=0.564 F=3.86
w = 1000 nm: field 0.377 MV/cm, voltage 37.68 V, k = 0.767
  1/alpha 858.0 nm, d_e 53.1 nm, d_h 42.5 nm, d_e/w 0.053, d_h/w 0.042
  pair/M 0.866, reset/M 0.040, rms jump/M 0.828
  F = 7.17, McIntyre at same k 8.11, k fitted to F 0.650
w = 500 nm: field 0.436 MV/cm, voltage 21.78 V, k = 0.795
  1/alpha 390.0 nm, d_e 45.9 nm, d_h 36.7 nm, d_e/w 0.092, d_h/w 0.073
  pair/M 0.865, reset/M 0.071, rms jump/M 0.796
  F = 6.70, McIntyre at same k 8.34, k fitted to F 0.592
w = 200 nm: field 0.565 MV/cm, voltage 11.30 V, k = 0.838
  1/alpha 122.6 nm, d_e 35.4 nm, d_h 28.3 nm, d_e/w 0.177, d_h/w 0.142
  pair/M 0.855, reset/M 0.145, rms jump/M 0.716
  F = 5.61, McIntyre at same k 8.69, k fitted to F 0.458
w = 100 nm: field 0.756 MV/cm, voltage 7.56 V, k = 0.876
  1/alpha 45.9 nm, d_e 26.4 nm, d_h 21.2 nm, d_e/w 0.264, d_h/w 0.212
  pair/M 0.844, reset/M 0.230, rms jump/M 0.633
  F = 4.61, McIntyre at same k 9.00, k fitted to F 0.334
100 nm, simulated avalanches: M = 9.99, F = 4.61
100 nm at M = 5: F = 2.68, McIntyre at same k 4.59
100 nm at M = 20: F = 8.45, McIntyre at same k 17.81
Unequal carriers, B_h = 3.2 MV/cm, M = 10:
  w = 1000 nm: field 0.425 MV/cm, k = 0.095, F = 2.40, McIntyre 2.67
  w = 100 nm: field 0.865 MV/cm, k = 0.315, F = 3.19, McIntyre 4.45
Neglected effects, 100 nm diode:
  dead space spread +-40 %: M = 10.54, F = 4.94
  sharp dead space at that M: F = 4.82
  thresholds -20 %, M = 10: field 0.719 MV/cm, F = 5.10
  thresholds +20 %, M = 10: field 0.795 MV/cm, F = 4.21
  electron injected hot, M = 10: field 0.745 MV/cm, F = 3.09
  B_e and B_h +5 %, M = 10: field 0.784 MV/cm, F = 4.71
  contact doping 2e+18 /cm3, rel. permittivity 12.9: field enters 27.0 nm
  voltage in each contact 1.02 V
  tunnelling: gap 1.42 eV, masses 0.067 and 0.08 electron masses
  tunnel current before gain, 200 nm: 9.5e-07 A/cm2
  tunnel current before gain, 100 nm: 2.9e-03 A/cm2
```
